# Valley-conserving and valley-flipping tunnel couplings between two silicon dots: test program

```python
"""
Result under test: two silicon dots L and R with valley phases phi_L, phi_R and
a valley-independent tunnel amplitude t_c have, between their valley eigenstates
(g = ground, e = excited), the tunnel couplings
    |t_gg| = |t_ee| = t_c |cos(delta/2)|,   |t_ge| = |t_eg| = t_c |sin(delta/2)|,
with delta = phi_L - phi_R.  A step of n monolayers between the dots gives
|delta/2| = n k0 a0/4 (modulo pi).
Symbols: k0 valley wave number, a0 cubic lattice constant, E_v valley splitting.
Main test: a 2D lattice model (z: chain with two band minima, x: double well)
that contains no valley phase as an input.
Energies in meV, lengths in nm, unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.sparse.linalg import eigsh
from scipy.optimize import minimize_scalar

HBAR2_OVER_M = const.hbar**2 / const.m_e / const.e * 1e3 * 1e18  # meV nm^2

# rough typical Si/SiGe parameters
a0 = 0.543            # lattice constant
layer = a0 / 4        # monolayer height
k0 = 0.85 * 2 * np.pi / a0
mass_l, mass_t = 0.92, 0.19
band_offset = 150.0   # SiGe barrier
field = 5.0           # meV/nm, equal to 0.05 MV/cm
half_distance = 30.0  # potential minima at x = -30 and +30
barrier_x = 4.5       # height of the barrier between the dots
n_top, n_well, n_bottom = 30, 74, 20   # layers

# chain band E(k) = 2 u cos(2 k layer) - 2 v cos(k layer): minima at +-k0, mass_l
u = HBAR2_OVER_M / mass_l / (8 * layer**2 * np.sin(k0 * layer)**2)
v = 4 * u * np.cos(k0 * layer)


def band(k):
    return 2 * u * np.cos(2 * k * layer) - 2 * v * np.cos(k * layer)


k_grid = np.linspace(0, np.pi / layer, 20001)
assert abs(k_grid[np.argmin(band(k_grid))] - k0) < 2 * k_grid[1]
dk = 1e-3
curvature = (band(k0 + dk) - 2 * band(k0) + band(k0 - dk)) / dk**2
assert abs(HBAR2_OVER_M / curvature / mass_l - 1) < 1e-3


def column(shift, mixing):
    """Vertical Hamiltonian of a well moved by `shift` layers, whose top interface
    has one mixed layer at mixing*band_offset.  The mean energy of the lowest
    valley pair is removed (an abrupt stand-in for gates that align the dots).
    Returns Hamiltonian, valley splitting, valley phase."""
    size = n_top + n_well + n_bottom
    index = np.arange(size) - shift - n_top
    potential = field * layer * index
    potential = potential + band_offset * ((index < 0) | (index >= n_well))
    potential = potential + mixing * band_offset * (index == 0)
    ham = np.diag(potential)
    ham += -v * (np.eye(size, k=1) + np.eye(size, k=-1))
    ham += u * (np.eye(size, k=2) + np.eye(size, k=-2))
    energy, states = np.linalg.eigh(ham)
    z = np.arange(size) * layer
    amplitude = np.sum(states[:, 0] * np.exp(-1j * k0 * z))
    phase = 2 * np.angle(amplitude) + np.pi
    ham -= np.eye(size) * (energy[0] + energy[1]) / 2
    return ham, energy[1] - energy[0], phase


def double_well(dx):
    count = int(round(120 / dx))
    x = (np.arange(count) - (count - 1) / 2) * dx
    hop = HBAR2_OVER_M / (2 * mass_t * dx**2)
    ham = np.diag(2 * hop + barrier_x * ((x / half_distance)**2 - 1)**2)
    ham -= hop * (np.eye(count, k=1) + np.eye(count, k=-1))
    return x, ham


def tunnel_matrix(left, right, dx=2.0, step_x=0.0):
    """Tunnel matrix (rows g,e of L; columns g,e of R) from the 2D model."""
    x, ham_x = double_well(dx)
    size = left.shape[0]
    on_left = sparse.diags((x < step_x).astype(float))
    on_right = sparse.diags((x > step_x).astype(float))
    ham = (sparse.kron(sparse.csr_matrix(ham_x), sparse.identity(size))
           + sparse.kron(on_left, sparse.csr_matrix(left))
           + sparse.kron(on_right, sparse.csr_matrix(right))).tocsc()
    start = np.random.default_rng(1).normal(size=ham.shape[0])
    sigma = np.linalg.eigvalsh(ham_x)[0] - 1.0
    energy, states = eigsh(ham, k=4, sigma=sigma, which='LM', v0=start)
    x_all = np.repeat(x, size)
    position = states.T @ (x_all[:, None] * states)
    centre, local = np.linalg.eigh((position + position.T) / 2)
    assert centre[1] < -15 and centre[2] > 15
    small = local.T @ np.diag(energy) @ local
    vec_l = np.linalg.eigh(small[:2, :2])[1]
    vec_r = np.linalg.eigh(small[2:, 2:])[1]
    return vec_l.T @ small[:2, 2:] @ vec_r


def norm_tc(matrix):
    return np.sqrt(np.sum(np.abs(matrix)**2) / 2)


print(f"k0 = {k0:.3f} 1/nm; monolayer a0/4 = {layer:.4f} nm")
print(f"chain hoppings: first {v:.1f} meV, second {u:.1f} meV")
print(f"masses: m_l = {mass_l}, m_t = {mass_t} (electron masses)")
print(f"band offset = {band_offset:.0f} meV; field = {field/100:.2f} MV/cm")
print(f"distance between potential minima = {2*half_distance:.0f} nm; barrier = {barrier_x} meV")
print(f"well width = {n_well*layer:.2f} nm; mixed-layer fraction = 0.50")

x_grid, ham_x = double_well(2.0)
levels_x, orbitals = np.linalg.eigh(ham_x)
tc_plain = (levels_x[1] - levels_x[0]) / 2
print(f"t_c of double well without step = {tc_plain*1e3:.2f} ueV")
print(f"gap to next orbital = {levels_x[2]-levels_x[0]:.2f} meV")

# ---- steps of 0..3 monolayers midway between the dots
left, ev_left, phi_left = column(0, 0.5)
print(f"valley splitting E_v = {ev_left*1e3:.1f} ueV")
print("step n | delta/2 mod 180 (deg) | t_c (ueV) | shares of t_c:")
print("   gg, ee, ge, eg from 2D model | law cos, sin")
results = {}
for n in range(4):
    t = tunnel_matrix(left, column(n, 0.5)[0])
    tc = norm_tc(t)
    results[n] = t
    half = n * k0 * layer
    c, s = abs(np.cos(half)), abs(np.sin(half))
    r = np.abs(t) / tc
    print(f"n={n} | {np.degrees(half) % 180:.1f} | {tc*1e3:.2f} | "
          f"{r[0,0]:.4f} {r[1,1]:.4f} {r[0,1]:.4f} {r[1,0]:.4f} | {c:.4f} {s:.4f}")
    # left-over: unequal envelopes, higher subbands, E_v against the barrier
    assert np.max(np.abs(r - np.array([[c, s], [s, c]]))) < 0.03
    assert abs(tc / tc_plain - 1) < 0.2
    if n > 0:
        assert t[0, 0] * t[1, 1] * t[0, 1] * t[1, 0] < 0
loop = np.prod(results[1]) / norm_tc(results[1])**4
print(f"closed product t_gg t_ee t_ge t_eg / t_c^4 (n=1) = {loop:.4f}")

# ---- dots with different interface mixing, no step
right, ev_right, phi_right = column(0, 0.25)
t = tunnel_matrix(left, right)
r = np.abs(t) / norm_tc(t)
half = (phi_left - phi_right) / 2
c, s = abs(np.cos(half)), abs(np.sin(half))
print(f"mixing 0.50 / 0.25: E_v = {ev_left*1e3:.1f} / {ev_right*1e3:.1f} ueV, "
      f"delta/2 mod 180 = {np.degrees(half) % 180:.1f} deg")
print(f"   2D gg, ee, ge, eg: {r[0,0]:.4f} {r[1,1]:.4f} {r[0,1]:.4f} {r[1,0]:.4f}"
      f" | law {c:.4f} {s:.4f}")
assert np.max(np.abs(r - np.array([[c, s], [s, c]]))) < 0.03

# ---- off-centre step: direct valley-flip tunnelling, w = sum L R Delta(x)
step_x = 12.0
right, ev_right, phi_right = column(1, 0.5)
t_off = tunnel_matrix(left, right, step_x=step_x)
sym, anti = orbitals[:, 0], orbitals[:, 1]
if np.sum(x_grid * sym * anti) < 0:
    anti = -anti
orb_r, orb_l = (sym + anti) / np.sqrt(2), (sym - anti) / np.sqrt(2)
delta_x = np.where(x_grid < step_x, ev_left / 2 * np.exp(1j * phi_left),
                   ev_right / 2 * np.exp(1j * phi_right))


def valley_block(orb_a, orb_b):
    w = np.sum(orb_a * orb_b * delta_x)
    return np.array([[0, w], [np.conj(w), 0]])


vec_l = np.linalg.eigh(valley_block(orb_l, orb_l))[1]
vec_r = np.linalg.eigh(valley_block(orb_r, orb_r))[1]
direct = valley_block(orb_l, orb_r)
t_model = vec_l.conj().T @ (orb_l @ ham_x @ orb_r * np.eye(2) + direct) @ vec_r


def asymmetry(matrix):
    return abs(matrix[0, 1]) - abs(matrix[1, 0])


print(f"step moved to x = {step_x:.0f} nm (n=1): |w| = {abs(direct[0,1])*1e3:.2f} ueV")
print(f"   |t_ge|-|t_eg|: 2D {asymmetry(t_off)*1e3:.2f}, with w "
      f"{asymmetry(t_model)*1e3:.2f}, centred step {asymmetry(results[1])*1e3:.2f} ueV")
print(f"   2D |t_gg| = {abs(t_off[0,0])*1e3:.2f}, |t_ge| = {abs(t_off[0,1])*1e3:.2f}, "
      f"|t_eg| = {abs(t_off[1,0])*1e3:.2f} ueV")
# first order in Delta(x) within the lowest orbital pair, hence the wide band
assert abs(asymmetry(t_off) - asymmetry(t_model)) < 0.35 * abs(asymmetry(t_model))
assert abs(asymmetry(results[1])) < 0.5 * abs(asymmetry(t_off))


# ---- four-state Hamiltonian: closed spectrum and anticrossing gaps
def four_state(eps, tc, ev, delta, theta=0.0):
    d_l, d_r = ev / 2 * np.exp(1j * delta), ev / 2
    tp = tc * np.exp(1j * theta)
    tm = np.conj(tp)
    return np.array([[eps / 2, d_l, tp, 0],
                     [np.conj(d_l), eps / 2, 0, tm],
                     [tm, 0, -eps / 2, d_r],
                     [0, tp, d_r, -eps / 2]])


rng = np.random.default_rng(7)
for _ in range(50):
    tc, ev = rng.uniform(0.1, 2, 2)
    delta, theta = rng.uniform(-np.pi, np.pi, 2)
    cross = ev * tc * np.cos(delta / 2 - theta)
    base = ev**2 / 4 + tc**2
    roots = np.sqrt(np.maximum([base + cross, base - cross], 0))
    formula = np.sort(np.concatenate([roots, -roots]))
    assert np.allclose(np.linalg.eigvalsh(four_state(0, tc, ev, delta, theta)),
                       formula, atol=1e-7)


def minimum_gap(lower, centre, tc, ev, delta):
    def gap(eps):
        e = np.linalg.eigvalsh(four_state(eps, tc, ev, delta))
        return e[lower + 1] - e[lower]
    found = minimize_scalar(gap, bounds=(centre - 0.3 * ev, centre + 0.3 * ev),
                            method='bounded', options={'xatol': 1e-7 * ev})
    return found.fun, found.x


delta = 2 * k0 * layer
weak = 0.01
gap_gg = minimum_gap(0, 0.0, weak, 1.0, delta)[0]
gap_ge = minimum_gap(1, 1.0, weak, 1.0, delta)[0]
assert abs(gap_gg / (2 * weak * abs(np.cos(delta / 2))) - 1) < 5e-3
assert abs(gap_ge / (2 * weak * abs(np.sin(delta / 2))) - 1) < 5e-3

# ---- worked example: one-monolayer step midway
tc = norm_tc(results[1])
t_cons, t_flip = tc * abs(np.cos(delta / 2)), tc * abs(np.sin(delta / 2))
gap_gg = minimum_gap(0, 0.0, tc, ev_left, delta)
gap_ge = minimum_gap(1, ev_left, tc, ev_left, delta)
print(f"EXAMPLE n=1: t_c = {tc*1e3:.2f} ueV, t_c/E_v = {tc/ev_left:.3f}")
print(f"   law: valley-conserving {t_cons*1e3:.2f}, valley-flipping {t_flip*1e3:.2f} ueV")
print(f"   2D: |t_gg| = {abs(results[1][0,0])*1e3:.2f}, "
      f"|t_ge| = {abs(results[1][0,1])*1e3:.2f} ueV")
print(f"   gap g-g: 2t cos = {2*t_cons*1e3:.2f}, four-state {gap_gg[0]*1e3:.2f} ueV "
      f"at detuning {abs(gap_gg[1])*1e3:.1f} ueV")
print(f"   gap g-e: 2t sin = {2*t_flip*1e3:.2f}, four-state {gap_ge[0]*1e3:.2f} ueV "
      f"at detuning {gap_ge[1]*1e3:.1f} ueV")
print(f"   same gaps in GHz: {gap_gg[0]*1e-3*const.e/const.h/1e9:.2f} and "
      f"{gap_ge[0]*1e-3*const.e/const.h/1e9:.2f}")
print(f"   thermal energy at 0.1 K = {const.k*0.1/const.e*1e6:.2f} ueV")

# ---- grid convergence along x
t_fine = tunnel_matrix(left, right, dx=1.0)
shift_tc = norm_tc(t_fine) / tc - 1
shift_share = abs(t_fine[0, 0]) / norm_tc(t_fine) - abs(results[1][0, 0]) / tc
print(f"x grid 2 nm -> 1 nm: t_c shifts by {100*shift_tc:.2f} %, "
      f"gg share by {shift_share:.5f}")
assert abs(shift_tc) < 0.05 and abs(shift_share) < 0.01

print("verified")
```

Printed output:

```
k0 = 9.836 1/nm; monolayer a0/4 = 0.1358 nm
chain hoppings: first 554.9 meV, second 594.2 meV
masses: m_l = 0.92, m_t = 0.19 (electron masses)
band offset = 150 meV; field = 0.05 MV/cm
distance between potential minima = 60 nm; barrier = 4.5 meV
well width = 10.05 nm; mixed-layer fraction = 0.50
t_c of double well without step = 27.24 ueV
gap to next orbital = 2.69 meV
valley splitting E_v = 227.2 ueV
step n | delta/2 mod 180 (deg) | t_c (ueV) | shares of t_c:
   gg, ee, ge, eg from 2D model | law cos, sin
n=0 | 0.0 | 27.24 | 1.0000 1.0000 0.0000 0.0000 | 1.0000 0.0000
n=1 | 76.5 | 27.31 | 0.2346 0.2343 0.9704 0.9739 | 0.2334 0.9724
n=2 | 153.0 | 26.97 | 0.8897 0.8902 0.4543 0.4578 | 0.8910 0.4540
n=3 | 49.5 | 26.66 | 0.6519 0.6514 0.7548 0.7623 | 0.6494 0.7604
closed product t_gg t_ee t_ge t_eg / t_c^4 (n=1) = -0.0519
mixing 0.50 / 0.25: E_v = 227.2 / 264.4 ueV, delta/2 mod 180 = 132.3 deg
   2D gg, ee, ge, eg: 0.6727 0.6727 0.7404 0.7396 | law 0.6729 0.7397
step moved to x = 12 nm (n=1): |w| = 1.57 ueV
   |t_ge|-|t_eg|: 2D 3.08, with w 3.15, centred step -0.09 ueV
   2D |t_gg| = 6.62, |t_ge| = 28.09, |t_eg| = 25.01 ueV
EXAMPLE n=1: t_c = 27.31 ueV, t_c/E_v = 0.120
   law: valley-conserving 6.38, valley-flipping 26.55 ueV
   2D: |t_gg| = 6.41, |t_ge| = 26.50 ueV
   gap g-g: 2t cos = 12.75, four-state 12.41 ueV at detuning 0.0 ueV
   gap g-e: 2t sin = 53.11, four-state 53.11 ueV at detuning 226.9 ueV
   same gaps in GHz: 3.00 and 12.84
   thermal energy at 0.1 K = 8.62 ueV
x grid 2 nm -> 1 nm: t_c shifts by 0.17 %, gg share by 0.00004
verified
```
